# Superposed Atomic Densities: Correct Electron Count, Lost Idempotency, and the Energy Bound: a numerical check

```python
# Result under test: a superposition of spherical atomic densities D0 has the
# right electron count but is not idempotent in general; its Hartree-Fock energy
# is no upper bound, while one Fock diagonalization restores a determinant.
# D: density matrix per spin (total P = 2D), S: overlap, h: core Hamiltonian,
# F = h + 2J - K, n: atomic occupations per spin, sigma: atomic-orbital overlaps,
# M = sqrt(n) sigma sqrt(n). Hartree atomic units throughout.
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, fci

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def integrals(mol):
    return dict(S=mol.intor("int1e_ovlp"), T=mol.intor("int1e_kin"),
                h=mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
                eri=mol.intor("int2e"), enuc=mol.energy_nuc())


def two_electron(D, q):
    J = np.einsum("pqrs,rs->pq", q["eri"], D)
    K = np.einsum("prqs,rs->pq", q["eri"], D)
    return 2 * J - K


def fock(D, q):
    return q["h"] + two_electron(D, q)


def energy(D, q):
    return np.sum(D * (q["h"] + fock(D, q))) + q["enuc"]


def fock_step(D, q, nocc):
    eps, C = eigh(fock(D, q), q["S"])
    return C[:, :nocc] @ C[:, :nocc].T, C, eps


def spherical_atom(symbol, shell_occ, basis):
    """Self-consistent atom with equal occupations within every subshell."""
    mol = gto.M(atom=[[symbol, (0, 0, 0)]], basis=basis, spin=1,
                unit="Bohr", verbose=0)
    q = integrals(mol)
    channels = {}
    for i, lab in enumerate(mol.ao_labels(fmt=None)):
        channels.setdefault((lab[2][-1], lab[3]), []).append(i)
    D = np.zeros_like(q["S"])
    for iteration in range(400):
        F = fock(D, q)
        cols, occ = [], []
        for (letter, _), idx in channels.items():
            if letter not in shell_occ:
                continue
            _, c = eigh(F[np.ix_(idx, idx)], q["S"][np.ix_(idx, idx)])
            for k, n in enumerate(shell_occ[letter]):
                v = np.zeros(len(D))
                v[idx] = c[:, k]
                cols.append(v)
                occ.append(n)
        C, n = np.array(cols).T, np.array(occ)
        Dnew = (C * n) @ C.T
        change = np.linalg.norm(Dnew - D)
        if change < 1e-10:
            break
        D = Dnew if iteration == 0 else 0.5 * (D + Dnew)
    assert change < 1e-8
    return mol, q, Dnew, C, n


def build_hf(basis, R):
    atF = spherical_atom("F", {"s": [1.0, 1.0], "p": [5 / 6]}, basis)
    atH = spherical_atom("H", {"s": [0.5]}, basis)
    mol = gto.M(atom=[["F", (0, 0, 0)], ["H", (0, 0, R)]], basis=basis,
                unit="Bohr", verbose=0)
    return mol, integrals(mol), atF, atH, block_diag(atF[2], atH[2])


R = 1.75
mol, q, atF, atH, D0 = build_hf("cc-pvdz", R)
S, nF = q["S"], len(atF[2])

# Sphericity of the fluorine density: same value in random directions
rng = np.random.default_rng(3)
u = rng.normal(size=(40, 3))
u /= np.linalg.norm(u, axis=1)[:, None]
ao = atF[0].eval_gto("GTOval_sph", 0.8 * u)
shell_density = 2 * np.einsum("gp,pq,gq->g", ao, atF[2], ao)
assert np.ptp(shell_density) < 1e-8

# Electron count: trace and real-space quadrature
count_trace = 2 * np.sum(D0 * S)
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
ao = mol.eval_gto("GTOval_sph", grid.coords)
count_grid = 2 * np.dot(grid.weights, np.einsum("gp,gp->g", ao @ D0, ao))
assert abs(count_trace - mol.nelectron) < 1e-8
assert abs(count_grid - mol.nelectron) < 1e-3

# Natural occupations from the full matrix and from the small matrix M
C_at, n_at = block_diag(atF[3], atH[3]), np.concatenate([atF[4], atH[4]])
sigma = C_at.T @ S @ C_at
M = np.sqrt(np.outer(n_at, n_at)) * sigma
lam = eigh(S @ D0 @ S, S, eigvals_only=True)[::-1]
lam_M = np.linalg.eigvalsh(M)[::-1]
assert np.allclose(lam[:len(lam_M)], lam_M, atol=1e-8)
assert np.allclose(lam[len(lam_M):], 0, atol=1e-8)
assert lam[0] > 1 + 1e-4
idem0 = np.linalg.norm(D0 @ S @ D0 - D0)
assert idem0 > 1e-2
frac_part = np.sum(n_at * (1 - n_at))
kF = len(atF[4])
overlap_part = 2 * np.sum(np.outer(n_at[:kF], n_at[kF:]) * sigma[:kF, kF:]**2)
defect = np.sum(lam * (1 - lam))
assert abs(defect - (frac_part - overlap_part)) < 1e-8

# Energy content: atomic energies + electrostatics + interatomic exchange
DF, DH = atF[2], atH[2]
with mol.with_rinv_at_nucleus(0):
    rinvF = mol.intor("int1e_rinv")
with mol.with_rinv_at_nucleus(1):
    rinvH = mol.intor("int1e_rinv")
ZF, ZH = mol.atom_charges()
elst = (ZF * ZH / R - 2 * ZH * np.sum(DF * rinvH[:nF, :nF])
        - 2 * ZF * np.sum(DH * rinvF[nF:, nF:])
        + 4 * np.einsum("pqrs,pq,rs->", q["eri"][:nF, :nF, nF:, nF:], DF, DH))
exch = -2 * np.einsum("prqs,pq,rs->", q["eri"][:nF, nF:, :nF, nF:], DF, DH)
EF, EH = energy(DF, atF[1]), energy(DH, atH[1])
E0 = energy(D0, q)
assert abs(E0 - (EF + EH + elst + exch)) < 1e-7
kin0 = 2 * np.sum(D0 * q["T"])
kin_atoms = 2 * np.sum(DF * atF[1]["T"]) + 2 * np.sum(DH * atH[1]["T"])
assert abs(kin0 - kin_atoms) < 1e-8

# Fock steps against an independently converged calculation
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
E_rhf = mf.kernel()
assert mf.converged
D1, C1, eps1 = fock_step(D0, q, 5)
idem1 = np.linalg.norm(D1 @ S @ D1 - D1)
assert idem1 < 1e-9 and abs(2 * np.sum(D1 * S) - 10) < 1e-9
kin1 = 2 * np.sum(D1 * q["T"])
steps, D = [], D0
for _ in range(4):
    D = fock_step(D, q, 5)[0]
    steps.append(energy(D, q))
    assert steps[-1] >= E_rhf - 1e-8
E1 = steps[0]
E_mixed = np.sum(D1 * (q["h"] + fock(D0, q))) + q["enuc"]
Delta = D1 - D0
linear = 2 * np.sum(fock(D0, q) * Delta)
quadratic = np.sum(Delta * two_electron(Delta, q))
assert abs(E1 - E0 - linear - quadratic) < 1e-8

# Small basis: determinant energy from the many-electron Hamiltonian
ms, qs, _, _, Ds = build_hf("sto-3g", R)
Ds1, Cs, _ = fock_step(Ds, qs, 5)
h_mo = Cs.T @ qs["h"] @ Cs
eri_mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", qs["eri"], Cs, Cs, Cs, Cs,
                   optimize=True)
norb = len(h_mo)
ci = np.zeros((norb, norb))
ci[0, 0] = 1.0
E_det = fci.direct_spin1.energy(h_mo, eri_mo, ci, norb, (5, 5)) + qs["enuc"]
E_fci = fci.direct_spin1.kernel(h_mo, eri_mo, norb, (5, 5))[0] + qs["enuc"]
Es1 = energy(Ds1, qs)
mfs = scf.RHF(ms)
mfs.conv_tol = 1e-11
Es_rhf = mfs.kernel()
assert abs(E_det - Es1) < 1e-8
assert E_fci <= Es_rhf + 1e-8 and Es_rhf <= Es1 + 1e-8

# Allowed fractional occupations can be made integer without raising the energy
Jmo = np.einsum("iijj->ij", eri_mo)
Kmo = np.einsum("ijij->ij", eri_mo)
A = np.block([[Jmo - Kmo, Jmo], [Jmo, Jmo - Kmo]])
hs = np.tile(np.diag(h_mo), 2)


def spin_energy(n):
    return hs @ n + 0.5 * n @ A @ n + qs["enuc"]


aufbau = np.tile((np.arange(norb) < 5).astype(float), 2)
assert abs(spin_energy(aufbau) - E_det) < 1e-8
noise = rng.uniform(-0.08, 0.08, 2 * norb)
occ = 10 / (2 * norb) + noise - noise.mean()
assert occ.min() > 0 and occ.max() < 1
E_frac = spin_energy(occ)
moves = 0
while True:
    open_set = np.where((occ > 1e-9) & (occ < 1 - 1e-9))[0]
    if len(open_set) < 2:
        break
    i, j = open_set[:2]
    trials = []
    for t in (min(1 - occ[i], occ[j]), -min(occ[i], 1 - occ[j])):
        trial = occ.copy()
        trial[i] += t
        trial[j] -= t
        trials.append(trial)
    best = min(trials, key=spin_energy)
    assert spin_energy(best) <= spin_energy(occ) + 1e-10
    occ = best
    moves += 1
    assert moves < 50
E_int = spin_energy(occ)
assert np.allclose(occ, np.round(occ), atol=1e-7)
assert E_int >= Es_rhf - 1e-7

# Model: two centres of charge 3 (the label Li supplies that charge), one s
# Gaussian each, four electrons: only one determinant exists in this basis.
alpha, model = 2.0, []
for Rm in (1.5, 2.0, 20.0):
    mm = gto.M(atom=[["Li", (0, 0, 0)], ["Li", (0, 0, Rm)]], charge=2,
               basis={"Li": [[0, [alpha, 1.0]]]}, unit="Bohr", verbose=0)
    qm = integrals(mm)
    Dm = np.eye(2)
    s = np.exp(-alpha * Rm**2 / 2)
    occm = eigh(qm["S"] @ Dm @ qm["S"], qm["S"], eigvals_only=True)
    assert np.allclose(occm, [1 - s, 1 + s], atol=1e-9)
    Dm1 = fock_step(Dm, qm, 2)[0]
    assert np.allclose(Dm1, np.linalg.inv(qm["S"]), atol=1e-9)
    Em0, Em1 = energy(Dm, qm), energy(Dm1, qm)
    dT = 2 * np.sum((Dm1 - Dm) * qm["T"])
    if Rm < 10:
        assert Em0 < Em1 - 1e-5 and dT > 0
        model.append((Rm, s, occm[1], Em0, Em1, dT))
    else:
        far_idem = np.linalg.norm(Dm @ qm["S"] @ Dm - Dm)
        assert far_idem < 1e-10 and abs(Em0 - Em1) < 1e-9

print(f"HF molecule, cc-pVDZ, bond length: {R:.2f} bohr")
print(f"Basis functions: {len(S)}")
print(f"Electron count, trace: {count_trace:.8f}")
print(f"Electron count, quadrature: {count_grid:.5f}")
print("Atomic occupations per spin:", np.round(n_at, 4))
print("Molecular occupations per spin:", np.round(lam_M, 5))
print(f"Overlap |F 2s, H 1s|: {abs(sigma[1, -1]):.5f}")
print(f"Norm of D0 S D0 - D0: {idem0:.5f}")
print(f"Trace defect, fractional part: {frac_part:.5f}")
print(f"Trace defect, overlap part (subtracted): {overlap_part:.5f}")
print(f"Trace defect, total: {defect:.5f}")
print(f"Spherical F atom energy: {EF:.6f} hartree")
print(f"Spherical H atom energy: {EH:.6f} hartree")
print(f"Interatomic electrostatics: {elst:.6f} hartree")
print(f"Interatomic exchange: {exch:.6f} hartree")
print(f"E[D0], superposition: {E0:.6f} hartree")
print(f"Kinetic energy, D0: {kin0:.6f} hartree")
print(f"Kinetic energy, sum of atoms: {kin_atoms:.6f} hartree")
print(f"Kinetic energy, D1: {kin1:.6f} hartree")
print(f"Norm of D1 S D1 - D1: {idem1:.1e}")
for k, e in enumerate(steps, 1):
    print(f"Energy after Fock step {k}: {e:.6f} hartree")
print(f"Converged RHF energy: {E_rhf:.6f} hartree")
print(f"E[D0] - E_RHF: {E0 - E_rhf:.6f} hartree = "
      f"{(E0 - E_rhf) * HARTREE_EV:.3f} eV")
print(f"E[D1] - E_RHF: {E1 - E_rhf:.6f} hartree = "
      f"{(E1 - E_rhf) * HARTREE_EV:.3f} eV")
print(f"Mixed energy Tr D1(h+F[D0])+Enuc: {E_mixed:.6f} hartree")
print(f"Linear term of first step: {linear:.6f} hartree")
print(f"Quadratic term of first step: {quadratic:.6f} hartree")
print(f"STO-3G determinant after one step: {Es1:.6f} hartree")
print(f"STO-3G converged RHF: {Es_rhf:.6f} hartree")
print(f"STO-3G full CI: {E_fci:.6f} hartree")
print(f"STO-3G allowed fractional occupations: {E_frac:.6f} hartree")
print(f"STO-3G after {moves} occupation moves: {E_int:.6f} hartree")
print(f"Model: charge 3 per centre, Gaussian exponent {alpha:.1f} bohr^-2")
for Rm, s, top, Em0, Em1, dT in model:
    print(f"Model separation: {Rm:.1f} bohr, overlap: {s:.6f}")
    print(f"  largest occupation per spin: {top:.6f}")
    print(f"  superposition energy: {Em0:.6f} hartree")
    print(f"  exact energy in this basis: {Em1:.6f} hartree")
    print(f"  superposition minus exact: {Em0 - Em1:.6f} hartree")
    print(f"  kinetic energy missing from superposition: {dT:.6f} hartree")
print(f"Model at 20 bohr, idempotency error: {far_idem:.1e}")
print("all good")
```

Output:

```
HF molecule, cc-pVDZ, bond length: 1.75 bohr
Basis functions: 19
Electron count, trace: 10.00000000
Electron count, quadrature: 10.00000
Atomic occupations per spin: [1.     1.     0.8333 0.8333 0.8333 0.5   ]
Molecular occupations per spin: [1.20728 1.      0.86949 0.83333 0.83333 0.25656]
Overlap |F 2s, H 1s|: 0.48773
Norm of D0 S D0 - D0: 0.33254
Trace defect, fractional part: 0.66667
Trace defect, overlap part (subtracted): 0.33492
Trace defect, total: 0.33175
Spherical F atom energy: -99.026896 hartree
Spherical H atom energy: -0.353688 hartree
Interatomic electrostatics: -0.146511 hartree
Interatomic exchange: -0.329409 hartree
E[D0], superposition: -99.856503 hartree
Kinetic energy, D0: 99.393472 hartree
Kinetic energy, sum of atoms: 99.393472 hartree
Kinetic energy, D1: 101.158031 hartree
Norm of D1 S D1 - D1: 1.0e-15
Energy after Fock step 1: -99.985772 hartree
Energy after Fock step 2: -100.011371 hartree
Energy after Fock step 3: -100.016743 hartree
Energy after Fock step 4: -100.018299 hartree
Converged RHF energy: -100.018981 hartree
E[D0] - E_RHF: 0.162478 hartree = 4.421 eV
E[D1] - E_RHF: 0.033209 hartree = 0.904 eV
Mixed energy Tr D1(h+F[D0])+Enuc: -101.224021 hartree
Linear term of first step: -0.086788 hartree
Quadratic term of first step: -0.042481 hartree
STO-3G determinant after one step: -98.529516 hartree
STO-3G converged RHF: -98.571661 hartree
STO-3G full CI: -98.598201 hartree
STO-3G allowed fractional occupations: -89.954618 hartree
STO-3G after 11 occupation moves: -98.529516 hartree
Model: charge 3 per centre, Gaussian exponent 2.0 bohr^-2
Model separation: 1.5 bohr, overlap: 0.105399
  largest occupation per spin: 1.105399
  superposition energy: -11.265373 hartree
  exact energy in this basis: -11.097444 hartree
  superposition minus exact: -0.167928 hartree
  kinetic energy missing from superposition: 0.202208 hartree
Model separation: 2.0 bohr, overlap: 0.018316
  largest occupation per spin: 1.018316
  superposition energy: -11.390759 hartree
  exact energy in this basis: -11.382519 hartree
  superposition minus exact: -0.008240 hartree
  kinetic energy missing from superposition: 0.010738 hartree
Model at 20 bohr, idempotency error: 3.1e-16
all good
```
